# Doubling time of a catalytic nanoparticle and electroless bath decomposition risk: verification in Python

```python
"""Growth of a catalytic sphere in an electroless bath.
Result under test: radius-doubling time
    t = 3 R0^2 / (2 phi D) + R0 / v,   phi = Omega c,   v = phi k,
where R0 = initial radius, Omega = volume per deposited atom, c = bulk metal-ion
number density, D = ion diffusivity, k = first-order surface rate constant and
v = undepleted plating speed. The first term is the diffusion-limited time.
Also tested: start-up correction, surface equilibrium, limiting reagent, and
metal consumption by N seeds per volume with filtration time tau. The filter is
taken to remove particles of every size at the same rate 1/tau, and removed
particles to stop plating; a filter that passes small particles gives a larger loss.
Units: angstrom, eV, second. All material parameters are round model values.
"""
import numpy as np
from scipy.constants import Boltzmann, elementary_charge, angstrom, centi, micro, hour
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

# Model inputs
R0 = 100.0
omega = 11.0
c_metal = 6.0e-5
D = 2.0e11
c_red = 1.5e-4
D_red = 2.0e11
nu = 2.0
v = 30.0
temperature = 360.0
viscosity = 2.0e-15
drive = 0.6
gamma = 0.1
N = 1.0e-19
tau = 600.0
allowed_loss = 0.01

kT = Boltzmann * temperature / elementary_charge
phi = omega * c_metal
k = v / phi


def moving_boundary_time(fill, surface_number=np.inf, n=240, xmax=4000.0):
    """Doubling time in units R0^2/D from the full radial diffusion problem.

    Coordinate x = r/R follows the surface; displaced liquid moves outward.
    surface_number = k R0/D, infinite for a perfectly absorbing surface.
    """
    y = np.linspace(0.0, np.log(xmax), n + 2)
    x = np.exp(y)
    h = y[1] - y[0]
    faces = np.exp((y[:-1] + y[1:]) / 2)
    volumes = np.diff(faces**3) / 3
    conductance = 1 / (1 / x[:-1] - 1 / x[1:])
    drift = 1 - x[1:-1]**(-3)

    def rhs(t, state):
        radius = state[-1]
        surface_resistance = 1 / (surface_number * radius)
        flux0 = state[0] / (1 / conductance[0] + surface_resistance)
        conc = np.empty(n + 2)
        conc[0] = flux0 * surface_resistance
        conc[1:-1] = state[:-1]
        conc[-1] = 1.0
        flux = conductance * np.diff(conc)
        speed = fill * flux0 / radius
        change = np.diff(flux) / (volumes * radius**2)
        change += speed / radius * drift * (conc[2:] - conc[:-2]) / (2 * h)
        return np.append(change, speed)

    def doubled(t, state):
        return state[-1] - 2.0
    doubled.terminal = True
    doubled.direction = 1
    sol = solve_ivp(rhs, (0, 5 / fill), np.ones(n + 1), method="BDF",
                    events=doubled, rtol=1e-6, atol=1e-9)
    assert sol.success and len(sol.t_events[0]) == 1
    return sol.t_events[0][0]


# Surface thermodynamics: locate the barrier and the equilibrium concentration.
def free_energy(radius, mu):
    return -4 * np.pi * radius**3 * mu / (3 * omega) + 4 * np.pi * radius**2 * gamma


R_crit = 2 * gamma * omega / drive
barrier = minimize_scalar(lambda r: -free_energy(r, drive), bounds=(0.1, 20),
                          method="bounded", options={"xatol": 1e-8})
assert abs(barrier.x / R_crit - 1) < 1e-5


def energy_per_added_atom(log_ratio):
    mu = drive + kT * log_ratio
    atoms = 4 * np.pi * R0**3 / (3 * omega)
    def energy(number):
        radius = (3 * omega * number / (4 * np.pi))**(1 / 3)
        return free_energy(radius, mu)
    return (energy(atoms + 1) - energy(atoms - 1)) / 2


log_surface = brentq(energy_per_added_atom, -40, 0)
surface_ratio = np.exp(-(drive - 2 * gamma * omega / R0) / kT)
assert abs(log_surface - np.log(surface_ratio)) < 1e-4

# Limiting reagent: solve a fast bimolecular surface reaction in both regimes.
def reactive_supply(red_density):
    top = min(D * c_metal, D_red * red_density / nu)
    fast = 1e8 * D / c_metal
    def imbalance(supply):
        metal_surface = c_metal - supply / D
        red_surface = red_density - nu * supply / D_red
        return fast * metal_surface * red_surface - supply
    return brentq(imbalance, 0, top, xtol=1e-6), top


for density in (c_red, c_red / 3):
    solved, limit = reactive_supply(density)
    assert abs(solved / limit - 1) < 1e-5
metal_supply = D * c_metal
red_supply = D_red * c_red / nu
assert metal_supply < red_supply and c_metal < c_red / nu

# Diffusion-limited time and first start-up correction.
t_diff = 3 * R0**2 / (2 * phi * D)
B = np.sqrt(2 / np.pi) * (4 * np.pi / 3 + np.sqrt(3)) / 3
small, larger = 2.5e-5, 1.0e-4
slopes = []
for fill in (small, larger):
    ratio = moving_boundary_time(fill) * fill / 1.5
    slopes.append((1 - ratio) / np.sqrt(fill))
B_numeric = 2 * slopes[0] - slopes[1]
# Finite grids and higher powers of sqrt(phi) leave a few-percent uncertainty.
assert abs(B_numeric / B - 1) < 0.03
t_transient = t_diff * (1 - B * np.sqrt(phi))
t_full = moving_boundary_time(phi) * R0**2 / D
assert abs(t_full - t_transient) / t_diff < 0.005

# Finite surface rate, tested where surface and diffusion terms both matter.
mixed_numeric = moving_boundary_time(larger, surface_number=1.0) * larger
mixed_formula = 1.5 + 1.0
assert abs(mixed_numeric / mixed_formula - 1) < 0.03
t_surface = R0 / v
t_double = t_diff + t_surface

# Brownian motion of the growing particle.
ion_radius = kT / (6 * np.pi * viscosity * D)
brownian_integral = quad(lambda r: r / (1 + ion_radius / r), R0, 2 * R0)[0]
brownian_change = brownian_integral / (1.5 * R0**2) - 1
brownian_linear = -2 * ion_radius / (3 * R0)
assert abs(brownian_change - brownian_linear) < (ion_radius / R0)**2

# Filtered seeds: consumption rate formula against average exit volume.
def filtered_loss(time):
    length = v * time
    return 4 * np.pi * N * length / phi * (R0**2 + 2 * R0 * length + 2 * length**2)


loss = filtered_loss(tau)
exit_average = quad(lambda s: np.exp(-s) * ((R0 + v * tau * s)**3 - R0**3),
                    0, 60, epsabs=0, epsrel=1e-10, limit=200)[0]
assert abs(4 * np.pi * N * exit_average / (3 * phi) / loss - 1) < 1e-8


def filtered_rhs(t, state):
    radius, consumed = state
    speed = phi * (1 - consumed) / (radius / D + 1 / k)
    uptake = N * np.exp(-t / tau) * 4 * np.pi * radius**2 * speed / phi
    return [speed, uptake]


filtered = solve_ivp(filtered_rhs, (0, 30 * tau), [R0, 0], rtol=1e-8,
                     atol=[1e-5, 1e-12], max_step=tau / 20)
assert filtered.success
loss_full = filtered.y[1, -1]
# The simple formula omits depletion and diffusion resistance, both small here.
assert abs(loss_full / loss - 1) < 0.12
N_allowed = N * allowed_loss / loss
loss_ratio = filtered_loss(2 * tau) / loss
doubling_loss = N * 4 * np.pi * 7 * R0**3 / (3 * phi)

# Unfiltered bath: half-consumption time against direct integration.
R_final = (3 * phi / (4 * np.pi * N))**(1 / 3)
x_half = 2**(-1 / 3)
I_diff = quad(lambda x: x / (1 - x**3), 0, x_half)[0]
I_surf = quad(lambda x: 1 / (1 - x**3), 0, x_half)[0]
half_diff = R_final**2 * I_diff / (phi * D)
half_total = half_diff + R_final * I_surf / v


def integrate_half(surface_resistance, guess):
    def consumed(radius):
        return 4 * np.pi * N * (radius**3 - R0**3) / (3 * phi)
    def rhs(t, state):
        radius = state[0]
        return [phi * (1 - consumed(radius)) / (radius / D + surface_resistance)]
    def half(t, state):
        return consumed(state[0]) - 0.5
    half.terminal = True
    sol = solve_ivp(rhs, (0, 3 * guess), [R0], events=half, rtol=1e-8, atol=1e-5)
    assert sol.success and len(sol.t_events[0]) == 1
    return sol.t_events[0][0]


# The formula neglects the initial radius relative to the final radius.
assert abs(integrate_half(0.0, half_diff) / half_diff - 1) < 0.003
assert abs(integrate_half(1 / k, half_total) / half_total - 1) < 0.003
spacing = N**(-1 / 3)
mixing_time = spacing**2 / D
per_cm3 = (centi / angstrom)**3

print(f"initial radius: {R0:.0f} angstrom")
print(f"volume per atom: {omega:.1f} angstrom^3")
print(f"metal-ion density: {c_metal:.2e} angstrom^-3")
print(f"metal-ion diffusivity: {D:.2e} angstrom^2/s")
print(f"reductant density: {c_red:.2e} angstrom^-3")
print(f"reductant diffusivity: {D_red:.2e} angstrom^2/s")
print(f"reductants per metal atom: {nu:.0f}")
print(f"metal supply D*c: {metal_supply:.3e} angstrom^-1 s^-1")
print(f"reductant supply D*c/nu: {red_supply:.3e} angstrom^-1 s^-1")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy: {kT:.5f} eV")
print(f"viscosity: {viscosity:.2e} eV s/angstrom^3")
print(f"driving energy per atom: {drive:.2f} eV")
print(f"surface energy: {gamma:.2f} eV/angstrom^2")
print(f"critical radius: {R_crit:.3f} angstrom")
print(f"curvature energy at R0: {2*gamma*omega/R0:.4f} eV")
print(f"equilibrium surface/bulk concentration: {surface_ratio:.3e}")
print(f"metal volume fraction phi: {phi:.3e}")
print(f"diffusion-limited initial speed: {phi*D/R0:.3e} angstrom/s")
print(f"diffusion-limited doubling time: {t_diff:.4e} s")
print(f"same time converted: {t_diff/micro:.2f} microseconds")
print(f"start-up coefficient, formula: {B:.4f}")
print(f"start-up coefficient, moving boundary: {B_numeric:.4f}")
print(f"start-up corrected time: {t_transient:.4e} s")
print(f"moving-boundary time: {t_full:.4e} s")
print(f"effective ion radius: {ion_radius:.3f} angstrom")
print(f"Brownian relative change, integral: {brownian_change:.4f}")
print(f"Brownian relative change, leading term: {brownian_linear:.4f}")
print(f"plating speed: {v:.1f} angstrom/s")
print(f"plating speed converted: {v*angstrom*hour/micro:.2f} micrometre/h")
print(f"surface rate constant: {k:.3e} angstrom/s")
print(f"control number k*R0/D: {k*R0/D:.3e}")
print(f"crossover radius D/k: {D/k:.3e} angstrom")
print(f"mixed-control test time, numerical: {mixed_numeric:.4f} R0^2/(phi D)")
print(f"mixed-control test time, formula: {mixed_formula:.4f} R0^2/(phi D)")
print(f"surface-limited doubling time: {t_surface:.4f} s")
print(f"total doubling time: {t_double:.4f} s")
print(f"total/diffusion-limited time: {t_double/t_diff:.3e}")
print(f"seed density: {N:.2e} angstrom^-3")
print(f"seed density converted: {N*per_cm3:.2e} cm^-3")
print(f"metal fraction used in one doubling: {doubling_loss:.3e}")
print(f"filtration time: {tau:.0f} s")
print(f"growth length v*tau: {v*tau:.3e} angstrom")
print(f"filtered metal loss, formula: {100*loss:.3f} percent")
print(f"filtered metal loss, coupled calculation: {100*loss_full:.3f} percent")
print(f"loss ratio when filtration time doubles: {loss_ratio:.3f}")
print(f"chosen allowed loss: {100*allowed_loss:.1f} percent")
print(f"seed density for allowed loss: {N_allowed:.3e} angstrom^-3")
print(f"allowed seed density converted: {N_allowed*per_cm3:.3e} cm^-3")
print(f"final radius without filtration: {R_final:.3e} angstrom")
print(f"half-consumption integral, diffusion: {I_diff:.4f}")
print(f"half-consumption integral, surface: {I_surf:.4f}")
print(f"half-consumption time, diffusion-limited: {half_diff:.2f} s")
print(f"half-consumption time, total: {half_total:.1f} s")
print(f"half-consumption time converted: {half_total/hour:.3f} h")
print(f"particle spacing: {spacing:.3e} angstrom")
print(f"diffusion time over spacing: {mixing_time:.2f} s")
print("checks complete")
```

Printed output:

```
initial radius: 100 angstrom
volume per atom: 11.0 angstrom^3
metal-ion density: 6.00e-05 angstrom^-3
metal-ion diffusivity: 2.00e+11 angstrom^2/s
reductant density: 1.50e-04 angstrom^-3
reductant diffusivity: 2.00e+11 angstrom^2/s
reductants per metal atom: 2
metal supply D*c: 1.200e+07 angstrom^-1 s^-1
reductant supply D*c/nu: 1.500e+07 angstrom^-1 s^-1
temperature: 360 K
thermal energy: 0.03102 eV
viscosity: 2.00e-15 eV s/angstrom^3
driving energy per atom: 0.60 eV
surface energy: 0.10 eV/angstrom^2
critical radius: 3.667 angstrom
curvature energy at R0: 0.0220 eV
equilibrium surface/bulk concentration: 8.098e-09
metal volume fraction phi: 6.600e-04
diffusion-limited initial speed: 1.320e+06 angstrom/s
diffusion-limited doubling time: 1.1364e-04 s
same time converted: 113.64 microseconds
start-up coefficient, formula: 1.5747
start-up coefficient, moving boundary: 1.5788
start-up corrected time: 1.0904e-04 s
moving-boundary time: 1.0912e-04 s
effective ion radius: 4.114 angstrom
Brownian relative change, integral: -0.0267
Brownian relative change, leading term: -0.0274
plating speed: 30.0 angstrom/s
plating speed converted: 10.80 micrometre/h
surface rate constant: 4.545e+04 angstrom/s
control number k*R0/D: 2.273e-05
crossover radius D/k: 4.400e+06 angstrom
mixed-control test time, numerical: 2.4811 R0^2/(phi D)
mixed-control test time, formula: 2.5000 R0^2/(phi D)
surface-limited doubling time: 3.3333 s
total doubling time: 3.3334 s
total/diffusion-limited time: 2.933e+04
seed density: 1.00e-19 angstrom^-3
seed density converted: 1.00e+05 cm^-3
metal fraction used in one doubling: 4.443e-09
filtration time: 600 s
growth length v*tau: 1.800e+04 angstrom
filtered metal loss, formula: 2.233 percent
filtered metal loss, coupled calculation: 2.137 percent
loss ratio when filtration time doubles: 7.978
chosen allowed loss: 1.0 percent
seed density for allowed loss: 4.478e-20 angstrom^-3
allowed seed density converted: 4.478e+04 cm^-3
final radius without filtration: 1.164e+05 angstrom
half-consumption integral, diffusion: 0.4097
half-consumption integral, surface: 0.9377
half-consumption time, diffusion-limited: 42.02 s
half-consumption time, total: 3679.2 s
half-consumption time converted: 1.022 h
particle spacing: 2.154e+06 angstrom
diffusion time over spacing: 23.21 s
checks complete
```
